# Why Ammonium Fluoride Steadies the Bifluoride in an Oxide Etch Bath

Two 20 L baths each contain 4 M hydrofluoric acid, and one also contains 10 M ammonium fluoride. Both strip 1000 nm of silicon dioxide from one face of 200 mm wafers, in lots of 25. In a simple equilibrium model, the bath without salt loses a tenth of its bifluoride, HF$_2^-$, after about 12 lots. The buffered bath needs about 70.

A tempting explanation is that the buffered bath holds more bifluoride and so notices the loss of HF less. The model contradicts it. If HF simply leaves, as by evaporation, the two baths lose nearly the same fraction of their bifluoride per mole removed. The difference must come from something else that etching does.

## The model

Etching is written with all its fluorine drawn from HF:

$$\mathrm{SiO_2+6\,HF\rightarrow SiF_6^{2-}+2\,H^++2\,H_2O}.$$

The reaction consumes HF and also releases strong acid, one third of a mole of H$^+$ per mole of HF. Let $n$ be the HF consumed in this sense, in moles per litre of bath. This is a gross count: some of the released protons may later combine with fluoride and form HF again.

Let $c$, $f$, $x$ and $h$ be the concentrations of HF, F$^-$, HF$_2^-$ and H$^+$. Two equilibria connect them, HF $\rightleftharpoons$ H$^+$ + F$^-$ and HF + F$^-$ $\rightleftharpoons$ HF$_2^-$:

$$f=\frac{K_a c}{h},\qquad x=K_2cf=\frac{K_aK_2c^2}{h}. \tag{1}$$

The constants are rough room-temperature values, $K_a=7\times10^{-4}$ M and $K_2=4$ M$^{-1}$. Concentrations stand in for activities, the volume is constant and the bath is well mixed. The ion SiF$_6^{2-}$ stays intact, NH$_4^+$ is a spectator, and OH$^-$ is negligible in these acidic baths.

Two balances fix the composition. The first counts acidic hydrogen, leaving out that in water and ammonium:

$$A=h+c+x. \tag{2}$$

Six HF molecules carry six such hydrogens into the reaction and two come back as H$^+$. The net loss is four per six HF, so $dA=-\tfrac23\,dn$.

The second balance is electrical neutrality. With $S$ the ammonium fluoride concentration and $n/6$ that of SiF$_6^{2-}$,

$$h+S=f+x+2\,\frac n6 .$$

Collecting the fluoride species and H$^+$ on one side gives

$$B=f+x-h=S-\frac n3, \tag{3}$$

so $dB=-\tfrac13\,dn$. If ammonium hexafluorosilicate precipitates, two NH$_4^+$ leave with each SiF$_6^{2-}$. No net charge is removed, and $B$ is unchanged.

## The two fresh baths

Without salt, $B=0$ and $h=f+x=f(1+K_2c)$. Inserting $f=K_ac/h$ gives

$$h^2=K_ac(1+K_2c).$$

Together with $h+c+x=4$ M, this is solved by $c=3.617$ M. Indeed $K_ac=0.00253$ M and $1+K_2c=15.47$, whence $h=0.198$ M, $f=0.0128$ M and $x=0.185$ M.

With 10 M salt, $h$ is negligible in both balances, so $c=4-x$ and $f=10-x$ in molar units. Then $x=4(4-x)(10-x)$, or

$$4x^2-57x+160=0,\qquad x=\frac{57-\sqrt{689}}{8}=3.844 .$$

The other root exceeds 4 and would make $c$ negative. The remaining values are $c=0.156$ M, $f=6.156$ M and $h=K_ac/f=1.8\times10^{-5}$ M.

The salt has turned almost all the acid into bifluoride. The plain bath is mostly molecular HF, with bifluoride a minor species whose amount depends on a small H$^+$ concentration.

## The response of bifluoride

Small changes are best followed through logarithms, because the equilibria are products. Put $u=d\ln c$ and $v=d\ln h$. From (1),

$$d\ln f=u-v,\qquad d\ln x=2u-v. \tag{4}$$

Since $dc=c\,u$, and likewise for the other species, the balances become

$$dA=hv+cu+x(2u-v)=(c+2x)u+(h-x)v,$$

$$dB=f(u-v)+x(2u-v)-hv=(f+2x)u-(f+x+h)v.$$

To eliminate $v$, multiply the first equation by $f+x+h$, the second by $h-x$, and add:

$$Mu=(f+x+h)\,dA+(h-x)\,dB,$$

$$M=(c+2x)(f+x+h)+(h-x)(f+2x).$$

To eliminate $u$, multiply the first by $f+2x$ and subtract the second multiplied by $c+2x$. The coefficient of $v$ is again $M$:

$$Mv=(f+2x)\,dA-(c+2x)\,dB.$$

The two products in $M$ expand to

$$cf+cx+ch+2fx+2x^2+2hx\quad\text{and}\quad fh+2hx-fx-2x^2.$$

The terms in $x^2$ cancel in the sum, leaving

$$M=cf+cx+ch+fx+fh+4hx. \tag{5}$$

Every term is positive, so dividing by $M$ is safe. In $2u-v$, the coefficient of $dA$ is $2(f+x+h)-(f+2x)=f+2h$. That of $dB$ is $2(h-x)+(c+2x)=c+2h$. Hence

$$d\ln x=\frac{(f+2h)\,dA+(c+2h)\,dB}{M}. \tag{6}$$

For etching, insert $dA=-\tfrac23dn$ and $dB=-\tfrac13dn$. The numerator is $-\tfrac13[2(f+2h)+(c+2h)]\,dn$, so

$$\boxed{\frac{d\ln x}{dn}=-\frac{2f+c+6h}{3M}} \tag{7}$$

For the plain bath, the terms of (5) in order are $0.0463+0.6695+0.7158+0.0024+0.0025+0.1465=1.5830$ M$^2$. The numerator of (7) is $0.026+3.617+1.187=4.830$ M. The slope is $-4.830/(3\times1.583)=-1.017$ M$^{-1}$.

For the buffered bath, only the terms without $h$ matter: $M=0.961+0.600+23.66=25.22$ M$^2$. The slope is $-(12.312+0.156)/(3\times25.22)=-0.165$ M$^{-1}$.

At equal formal HF, the relative loss per mole of HF consumed is thus 6.2 times smaller with the salt. In absolute terms the order is reversed. Multiplying each slope by its own $x$ gives a loss of 0.19 mol of bifluoride per mole of HF in the plain bath and 0.63 mol in the buffered one. The salt steadies the fraction that remains, not the number of moles lost.

Equation (7) was tested against a direct numerical solution of the balances, with $n$ shifted by $\pm10^{-4}$ M. Eight baths were used, with 1 to 8 M formal HF, 0 to 10 M salt and up to 2 M HF already consumed. The same test covered the separate responses to HF removal and to added acid derived next. The largest discrepancy was $1.2\times10^{-7}$, relative to the slope or to 0.01 M$^{-1}$, whichever was larger.

## Separating the two causes

Etching can be split into two imagined operations: remove one mole of HF as a neutral molecule, then add one third of a mole of strong acid.

Removing HF changes $A$ by $-1$ and leaves $B$ alone, because no charge is taken away. By (6), the slope is

$$-\frac{f+2h}{M}. \tag{8}$$

Adding one mole of strong acid raises $A$ by 1. Its anion takes one unit of negative charge in the neutrality condition, so $B$ falls by 1. The slope is

$$\frac{(f+2h)-(c+2h)}{M}=\frac{f-c}{M}. \tag{9}$$

One third of (9) added to (8) restores (7), since $-3(f+2h)+(f-c)=-(2f+c+6h)$. In M$^{-1}$ the parts are:

- plain bath: $-0.258$ from removal and $-0.759$ from released acid;
- buffered bath: $-0.244$ from removal and $+0.079$ from released acid.

The removal parts differ by only 6 %, although one bath holds about twenty times as much bifluoride as the other. The reason appears in two limits. In the plain bath $f$ is small and $h\approx x$, so $M\approx2ch+4h^2=2h(c+2h)$, and (8) becomes $-1/(c+2h)$. Because $h\approx x$, the denominator is nearly $c+h+x=A$. In the strongly buffered bath $f$ is much larger than $c$ and $h$ is negligible. Then $M\approx f(c+x)=fA$, and (8) becomes $-1/A$ again. Both limits give $-0.25$ M$^{-1}$ for 4 M acid.

The chemistry behind this shared value differs. In the plain bath $x\approx h$, so (1) gives $x^2\approx K_aK_2c^2$, and bifluoride is proportional to HF. In the buffered bath nearly all the acid is bifluoride, so bifluoride is proportional to the total acid. In either case, removing 1 % of the acid removes about 1 % of the bifluoride.

The stabilisation therefore comes from the response to released acid, which even changes sign. Its sign is that of $f-c$. Subtracting (2) from (3) gives $B-A=f-c-2h$, or

$$f-c=B-A+2h. \tag{10}$$

When $h$ is negligible, acid raises the bifluoride if the fluoride salt, in moles, exceeds the formal HF. A proton then meets abundant F$^-$ and forms HF, which binds a second F$^-$. The net reaction is H$^+$ + 2F$^-$ $\rightarrow$ HF$_2^-$. When HF dominates, the proton instead destroys bifluoride through H$^+$ + HF$_2^-$ $\rightarrow$ 2HF.

## Three regimes of salt content

The size of each slope can be understood by asking how many bifluoride ions disappear per SiO$_2$ dissolved.

**No salt.** With $f\ll x\approx h$, the approximation for $M$ above turns (7) into

$$\frac{d\ln x}{dn}\approx-\frac{c+6h}{6h(c+2h)}. \tag{11}$$

This gives $-1.008$ M$^{-1}$, within 1 % of the full slope. If also $6h\ll c$, it reduces to $-1/(6h)$. That form has a direct meaning. At nearly constant $c$, the product $xh$ is constant, and with $x\approx h$ any fall in $x$ is matched by an equal rise in $h$. Of the protons released, half therefore remain free and half destroy bifluoride. In this limit one third of a mole of protons costs one sixth of a mole of bifluoride. Here $6h/c$ is 0.33, so the limit is only rough: it gives $-0.84$ M$^{-1}$, and in the full model 55 % of added protons stay free, 42 % destroy bifluoride and 3 % neutralise F$^-$, so the cost is 0.14 mol. The number is modest, but it is taken from a stock of only 0.185 M.

**Less salt than HF.** Suppose there is enough salt that $h\ll x$, but HF is still in excess, so that $f\ll c$. Let $K_2c$ also be well above 1, as it is here, so that $f=x/(K_2c)\ll x$. Then $M\approx cx$, $x\approx B$, and (7) becomes

$$\frac{d\ln x}{dn}\approx-\frac{1}{3B}. \tag{12}$$

Now practically every released proton destroys one bifluoride ion, and the overall reaction is

$$\mathrm{SiO_2+2\,HF+2\,HF_2^-\rightarrow SiF_6^{2-}+2\,H_2O}.$$

With 1 M salt, (12) gives $-0.333$ M$^{-1}$, and the full model gives $-0.331$ M$^{-1}$. Agreement this close is partly luck, because the neglected terms nearly cancel there: in magnitude, (12) is 18 % too large at 0.5 M salt and 9 % too small at 2 M. In this regime a larger stock does help against the released acid, because the number destroyed per mole is fixed. Removal of HF plays the smaller part here: by (8) its slope is about $-(f+2h)/(cx)$, and both $f$ and $h$ are small. It supplies 12 % of the full slope at 1 M salt and 25 % at 2 M. The near equality of the removal parts found above therefore belongs to the baths with no salt and with a large excess of it, not to those in between.

**More salt than HF.** With $f\gg c$ and $h$ negligible, $M\approx fA$, and

$$\frac{d\ln x}{dn}\approx-\frac{2}{3A}. \tag{13}$$

For $A=4$ M this is $-0.167$ M$^{-1}$, about 1 % from the full slope. Bifluoride now carries nearly all the acidic hydrogen, and the overall reaction is

$$\mathrm{SiO_2+4\,HF_2^-\rightarrow SiF_6^{2-}+2\,F^-+2\,H_2O}.$$

Four bifluoride ions disappear per SiO$_2$, which is two thirds per HF in the gross count. Beyond this point, extra salt hardly changes the relative slope. The total acid sets it.

The passage between the last two regimes holds a surprise. At fixed 4 M formal HF, the slopes for 0.5, 1, 2, 4 and 10 M salt are $-0.564$, $-0.331$, $-0.182$, $-0.141$ and $-0.165$ M$^{-1}$. The bath with 4 M salt is steadier than the one with 10 M.

Equation (7) explains this. Equal amounts of salt and HF give $f\approx c$ by (10), so the acid term nearly vanishes. With $h$ negligible, $M=c^2+2cx$, and (7) becomes

$$\frac{d\ln x}{dn}=-\frac{3c}{3(c^2+2cx)}=-\frac{1}{c+2x}=-\frac{1}{A+x}. \tag{14}$$

This is smaller in magnitude than $2/(3A)$ whenever $x>A/2$. Here $x=4c^2$ and $c+x=4$ in molar units, so $c=0.88$, $x=3.12$ and the slope is $-0.14$ M$^{-1}$. Free HF acts as a reserve. Per mole of HF consumed, the bath loses 0.67 mol of acidic hydrogen; bifluoride supplies 0.44 mol of it and free HF the other 0.23 mol. A large excess of F$^-$ leaves little free HF to share this loss.

## From a slope to a bath life

A slope describes a small change. When 0.6 M HF has been consumed, corresponding to 0.1 M dissolved SiO$_2$, the plain bath retains 51 % of its initial bifluoride and the buffered bath 90 %. Extending the initial slope of the plain bath as a straight line would leave only 39 %. The loss in moles slows because, as H$^+$ accumulates, a growing share of the released protons stays free. Relative to the bifluoride still present, the loss does not slow: a constant slope of $-1.017$ M$^{-1}$ in $\ln x$ would have left 54 %.

An estimate at fixed $c$ shows the slowing in moles. Neglecting $f$, (3) gives $h=x+n/3$, and (1) gives $xh=K_aK_2c^2=0.0366$ M$^2$. Solving the quadratic in molar units,

$$x=-\frac n6+\sqrt{\frac{n^2}{36}+0.0366}.$$

At $n=0$ this is 0.191 M, and at $n=0.6$ M it is 0.116 M, or 61 % of the start. The further fall to 51 % comes mainly from the decline of HF itself, which the estimate holds fixed. By then $A$ has dropped to 3.6 M while $h+x$ is about 0.4 M, so $c$ is about 3.2 M. With this value $K_aK_2c^2$ is 0.0287 M$^2$, and the same formula gives 0.097 M, or 51 % of the start.

For the wafers, the oxide volume is $\pi(20\ \mathrm{cm})^2/4\times10^{-4}\ \mathrm{cm}=0.0314$ cm$^3$. A rough density of 2.2 g/cm$^3$ and a molar mass of 60.08 g/mol give 1.15 mmol of SiO$_2$ per wafer. One lot therefore consumes

$$\frac{6\times25\times1.15\ \mathrm{mmol}}{20\ \mathrm{L}}=8.6\ \mathrm{mM}$$

of HF. The first lot lowers the bifluoride by 0.88 % in the plain bath and by 0.14 % in the buffered one. Following the full balances to a 10 % loss gives the 12 and 70 lots of the opening. The numerical output lists the values behind these figures.

The size of each slope per mole of HF depends on the gross count of HF; the ratio of the two does not, since $A$ falls by four per SiO$_2$ in both baths. In the strongly buffered bath, the two released protons re-form two HF from fluoride, in free or bound form, so the net use of acid is four HF per SiO$_2$. Dividing by this net amount raises the buffered slope by $3/2$, to $-0.25$ M$^{-1}$. A comparison per mole of dissolved SiO$_2$ avoids the choice: the slopes are six times those of (7), about $-6.1$ and $-1.0$ M$^{-1}$.

## Bifluoride is not the whole etch rate

Steady bifluoride means a steady etch only so far as bifluoride does the etching. As a rough illustration, let the rate be proportional to $c+4x$, so that a bifluoride ion counts four times as much as an HF molecule. Bifluoride then supplies 17 % of the rate in the plain bath and 99 % in the buffered one. The relative change of the rate per mole of HF is $-0.31$ M$^{-1}$ without salt and $-0.17$ M$^{-1}$ with it.

With this weight, the rate is steadied by a factor of 1.9 rather than 6.2. The plain bath is protected by its large and slowly changing stock of molecular HF. The larger factor belongs to bifluoride, and applying it to the etch rate would overstate the benefit. Even the direction depends on the rate law. Free HF falls faster in the buffered bath, with $d\ln c/dn=-0.21$ M$^{-1}$ against $-0.17$ M$^{-1}$, and there $h$ falls too, at $-0.26$ M$^{-1}$. If bifluoride acted only together with H$^+$, so that the rate were proportional to $hx=K_aK_2c^2$, the slopes would be $-0.34$ M$^{-1}$ without salt and $-0.43$ M$^{-1}$ with it, and the plain bath would be the steadier one.

## Comparison with a real bath

The buffered composition lies roughly in the regime of a 6:1 buffered oxide etch, mixed by volume from concentrated ammonium fluoride and hydrofluoric acid solutions. The assumption such a bath breaks most plainly is ideality: with about 10 M of dissolved salt, activities cannot be expected to equal concentrations. As a measure of sensitivity, $K_a$ and $K_2$ were each multiplied by $1/3$, 1 and 3, in all combinations and equally in both baths. The ratio of the bifluoride slopes then ranged from 3.1 to 14.9. This range is not a bound on the real error, since non-ideality may shift the two baths differently. The direction of the effect survives in this trial, while the value 6.2 should be read as "several".

A higher complex, H$_2$F$_3^-$, changes the slope more in the plain bath, where free HF is plentiful. With a trial formation constant of 0.5 M$^{-1}$ from HF and HF$_2^-$, the slopes become $-0.68$ and $-0.14$ M$^{-1}$, and their ratio falls to 4.7. Ammonia formation is negligible by comparison: it shifts the buffered slope by 0.02 %. Product water, at one third of a mole per mole of HF, dilutes the bath by about 0.006 M$^{-1}$, or 4 % of the buffered slope.

Evaporation of HF and liquid carried out on wafers are outside the etching slope. In the simple model, without H$_2$F$_3^-$, the two baths lose nearly the same fraction of their bifluoride per mole of HF evaporated. They need not evaporate equally fast, however. The vapour pressure of HF rises with the concentration of free HF, which in the model is over twenty times lower in the buffered bath, so that bath should lose HF more slowly. Liquid carried out without replacement removes all dissolved species in proportion and leaves their concentrations unchanged. Against evaporation, then, any advantage of the buffered bath lies in a slower loss of HF, not in a weaker response to that loss. Against dissolved oxide the advantage for the bifluoride concentration lies in the response itself, because the fluoride takes up the acid that etching releases. Whether it carries over to the etch rate depends on the rate law, which this equilibrium model does not fix.

## Table of computed values

```
Ka = 7.0e-04 M, K2 = 4.0 1/M (rough inputs)
formal HF = 4.0 M, NH4F = 0 or 10.0 M
largest relative error of slope formulas = 1.2e-07
plain: [HF] = 3.6170 M, [F-] = 0.0128 M
plain: [HF2-] = 0.1851 M, [H+] = 1.979e-01 M
plain: -log10([H+]/M) = 0.70
plain: dln[HF2-]/dn, etching = -1.0170 1/M
plain: part from HF removal = -0.2581 1/M
plain: part from released acid = -0.7589 1/M
plain: d[HF2-]/dn, etching = -0.1883 M per M
buffered: [HF] = 0.1561 M, [F-] = 6.1561 M
buffered: [HF2-] = 3.8439 M, [H+] = 1.775e-05 M
buffered: -log10([H+]/M) = 4.75
buffered: dln[HF2-]/dn, etching = -0.1648 1/M
buffered: part from HF removal = -0.2441 1/M
buffered: part from released acid = +0.0793 1/M
buffered: d[HF2-]/dn, etching = -0.6333 M per M
plain/buffered slope ratio, etching = 6.17
plain/buffered slope ratio, HF removal only = 1.058
limiting slope, plain = -1.0083 1/M
limiting slope, buffered = -0.1667 1/M
slope with 0.5 M NH4F = -0.5637 1/M
slope with 1.0 M NH4F = -0.3310 1/M
slope with 2.0 M NH4F = -0.1823 1/M
slope with 4.0 M NH4F = -0.1405 1/M
wafer 200 mm, oxide 1000 nm, one face
lot = 25 wafers, bath = 20 L
SiO2: 2.2 g/cm3 (rough), 60.08 g/mol
SiO2 per wafer = 1.150 mmol
HF consumed per lot = 8.63 mM
plain: HF2- left after 0.6 M HF = 51.3 %
plain: HF2- lost in first lot = 0.875 %
plain: lots to lose 10 % of HF2- = 11.8
buffered: HF2- left after 0.6 M HF = 90.1 %
buffered: HF2- lost in first lot = 0.142 %
buffered: lots to lose 10 % of HF2- = 70.2
ratio, constants x1/3 to x3 = 3.08 to 14.92
with H2F3- (K3 = 0.5 1/M): plain slope = -0.6803 1/M
with H2F3-: buffered slope = -0.1447 1/M
ammonia (Ka = 5.6e-10 M): [NH3] = 3.2e-04 M
ammonia: relative shift of buffered slope = 2.0e-04
dilution by product water = 0.0060 1/M
plain: HF2- share of rate (weight 4) = 17.0 %
plain: dln(rate)/dn = -0.3134 1/M
buffered: HF2- share of rate (weight 4) = 99.0 %
buffered: dln(rate)/dn = -0.1653 1/M
```
